DIFFERENTIAL PULSE PEAK: THE ASSUMPTION OF INDEPENDENT REDOX CENTRES

Statement

For a reversible couple that transfers n electrons in one step, a potential pulse ΔE of duration tp gives a differential current with the peak value

δi_max = nFAC* √(D/(π tp)) · (σ − 1)/(σ + 1) = nFAC* √(D/(π tp)) · tanh(nFΔE/4RT), with σ = exp(nFΔE/2RT).

The peak lies at the base potential E½ − ΔE/2. Its full width at half height tends to 3.53 RT/(nF) as ΔE → 0.

A molecule with two equivalent one-electron centres gives the n = 1 peak with twice the height, provided that the centres are independent: the state of one does not alter the formal potential of the other. If they interact, let S = E₂ − E₁ be the separation of the two successive formal potentials, and define

S₀ = (2RT/F) ln 2, u = F(S − S₀)/(2RT).

Independence means u = 0. To first order in u:

- height: multiplied by 1 − u/[1 + cosh(FΔE/2RT)]
- position: unchanged, at Em − ΔE/2, where Em = (E₁ + E₂)/2
- width for ΔE → 0: increased by (3/√2) u RT/F

Conventions and premises

Anodic current is positive, and ΔE > 0 for oxidation. The current δi is the faradaic current at time tp after the pulse begins, minus the current that the base potential alone would give at that instant. Diffusion is planar and semi-infinite, electron transfer is reversible, all oxidation states have the same diffusion coefficient D, and the total concentration is C*. Ohmic drop is left out.

Proof: the current

Let N(E) be the mean number of electrons removed per molecule at the electrode surface. Equal diffusion coefficients keep the total concentration at C* everywhere, so the pulse changes the surface concentration of removed electrons by C*ΔN, where ΔN = N(E + ΔE) − N(E). Diffusion is linear, so this change spreads as C*ΔN erfc[z/(2√(Dt))], whatever the earlier potentials were. Its flux at z = 0 gives

δi = FAC* √(D/(π tp)) · ΔN.

For a single n-electron step, the Nernst equation gives N = n/[1 + exp(−nF(E − E½)/RT)]. A pulse centred on E½ then has ΔN = n tanh(nFΔE/4RT), which is the stated height.

Where independence enters

It enters through N(E) alone. Write x = F(E − Em)/RT, and let c₀, c₁ and c₂ be the surface concentrations of molecules that have lost 0, 1 and 2 electrons. The two Nernst equations give

c₁/c₀ = exp(FS/2RT) eˣ, c₂/c₀ = e²ˣ.

With a = ½ exp(FS/2RT) = eᵘ, it follows that

N = 1 + sinh x/(cosh x + a).

Independent equivalent centres are each oxidised with probability p = eˣ/(1 + eˣ). The middle state can be formed in two ways, so c₁/c₀ = 2p/(1 − p) = 2eˣ. Hence a = 1, S = S₀ and N = 2p, which is twice the n = 1 wave. The limit a → 0 gives N = 1 + tanh x instead, which is the single n = 2 step.

Dropping it: height and position

The slope of the wave is

dN/dx = (1 + a cosh x)/(cosh x + a)².

It is even in x. Its derivative is sinh x (a² − 2 − a cosh x)/(cosh x + a)³, which is negative for every x > 0 if a ≤ 2. The slope then has one maximum, at x = 0, and ΔN is largest when the pulse is centred there. The waves are therefore unresolved for S ≤ (4RT/F) ln 2, and the peak position does not depend on u.

With δ = FΔE/RT, the centred pulse gives

ΔN = 2 sinh(δ/2)/(cosh(δ/2) + a).

For a = 1 this is 2 tanh(δ/4). The ratio to that value is [cosh(δ/2) + 1]/[cosh(δ/2) + eᵘ], and its expansion in u gives the stated height factor.

Dropping it: width

For ΔE → 0 the peak follows dN/dx, which equals 1/(1 + a) at the centre. Setting the slope to half of this, with c = cosh x, gives

c² − 2a²c + a² − 2a − 2 = 0.

At c = 1 the left side is −(1 + a)², so exactly one root exceeds 1:

c = a² + √(a⁴ − a² + 2a + 2).

The width is (2RT/F) arcosh c. At a = 1, c = 3 and dc/da = 3. Since d(arcosh c)/dc = 1/√(c² − 1) = 1/√8, the width grows by (6/√8) u RT/F = (3/√2) u RT/F.

Size for two unresolved waves of a model molecule

Take a model molecule with two equivalent, weakly interacting one-electron centres and an assumed separation S = 45 mV, at 298.15 K and with ΔE = 10 mV. The results belong to this model. Here S₀ = 35.6 mV and u = 0.183. The waves are unresolved, since S lies below (4RT/F) ln 2 = 71.2 mV.

Quantity | Independent centres | First order in u | Full expression
Relative height at the stated ΔE | 1 | 0.910 | 0.910
Width for ΔE → 0, mV | 90.6 | 100.5 | 101.7

The interaction lowers the peak by 9.0 % and widens it by 10 mV to first order. The area of the peak over base potential is unchanged: it is proportional to 2ΔE for any a, because N rises from 0 to 2 in every case.